**Occupation of a Lorentzian adsorbate level: formula, diagonalization and neglected effects**

The program tests $n=1/2-\arctan(\varepsilon_a/\Delta)/\pi$, the zero-temperature occupation per spin of a level at $\varepsilon_a$ above the Fermi energy with half-width at half-maximum $\Delta$. For $\varepsilon_a=1$ eV and $\Delta=0.5$ eV the output gives $n=0.1476$. It asserts that quadrature of the Lorentzian reproduces this value and the slope $dn/d\varepsilon_a=-\rho(0)$, where $\rho$ is the density of states on the adsorbate. It also asserts that diagonalizing the level coupled to 1200 metal levels agrees with the formula within 0.0015 for four level positions; at 1 eV the diagonalized value is 0.1473. For flat bands of half-width 5 and 20 eV, quadrature with the level shift and diagonalization both give 0.1287 and 0.1422. Further assertions cover the leading thermal correction at 300 K and 900 K, the image shift, and the mean-field solution for a repulsion of 2 eV. All-electron diagonalization of clusters with 6 and 8 metal levels gives occupations 0.0081 and 0.0086 above the mean field of the same cluster, which indicates the size of the correlation effect but is not a converged value for a metal.

## Check in Python

```python
"""
Result under test: a level at energy e_a above the Fermi energy (zero of energy),
broadened by a wide metal band to a Lorentzian of half-width at half-maximum g,
has at zero temperature the occupation per spin
    n = 1/2 - arctan(e_a / g) / pi.
Symbols: D = half-width of a flat metal band, U = repulsion between opposite spins
on the adsorbate, rho = density of states projected on the adsorbate level.
Energies are in eV, lengths in nm, temperatures in K.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.sparse import lil_matrix, identity, diags, kron
from scipy.sparse.linalg import eigsh

LEVEL = 1.0
HALF_WIDTH = 0.5
REPULSION = 2.0
BAND = 5.0
WORK_FUNCTION = 4.3      # rough, niobium
IONIZATION = 3.9         # rough, caesium
IMAGE_DISTANCE = 0.3     # rough


def occupation(level, g=HALF_WIDTH):
    return 0.5 - np.arctan(level / g) / np.pi


def rho(energy, level=LEVEL, g=HALF_WIDTH):
    return g / np.pi / ((energy - level) ** 2 + g ** 2)


def metal_levels(band, count, scale):
    """Discrete levels of a flat band, densest at the Fermi energy."""
    top = np.arcsinh(band / scale)
    edges = np.linspace(-top, top, count + 1)
    energies = scale * np.sinh(0.5 * (edges[1:] + edges[:-1]))
    couplings = np.sqrt(HALF_WIDTH / np.pi * np.diff(scale * np.sinh(edges)))
    return energies, couplings


def diagonalized_occupation(level, energies, couplings):
    """Adsorbate weight in all one-electron eigenstates below the Fermi energy."""
    h = np.diag(np.concatenate(([level], energies)))
    h[0, 1:] = couplings
    h[1:, 0] = couplings
    values, vectors = np.linalg.eigh(h)
    return float(np.sum(vectors[0, values < 0] ** 2))


# --- Lorentzian: area, filled part and slope by quadrature ---
area = quad(rho, -np.inf, LEVEL)[0] + quad(rho, LEVEL, np.inf)[0]
n_formula = occupation(LEVEL)
n_quad = quad(rho, -np.inf, 0)[0]
assert abs(area - 1) < 1e-7
assert abs(n_quad - n_formula) < 1e-7
step = 0.01
filled = [quad(rho, -np.inf, 0, args=(LEVEL + s,), epsabs=1e-11)[0]
          for s in (step, -step)]
slope = (filled[0] - filled[1]) / (2 * step)
assert abs(slope + rho(0.0)) < 1e-4

# --- wide band: diagonalization for several level positions ---
wide = metal_levels(500.0, 1200, 0.1)
scan = []
for position in (-1.0, 0.3, 1.0, 2.0):
    n_diag = diagonalized_occupation(position, *wide)
    # tolerance: finite band and level spacing each leave a few 1e-4
    assert abs(n_diag - occupation(position)) < 1.5e-3
    scan.append((position, n_diag, occupation(position)))
n_wide = scan[2][1]


# --- finite band: quadrature with the level shift against diagonalization ---
def finite_band_occupation(band):
    def density(e):
        shift = HALF_WIDTH / np.pi * np.log(abs((e + band) / (e - band)))
        return HALF_WIDTH / np.pi / ((e - LEVEL - shift) ** 2 + HALF_WIDTH ** 2)
    return quad(density, -band, 0, limit=300)[0]


band_rows = []
for band in (BAND, 20.0):
    n_band = finite_band_occupation(band)
    n_diag = diagonalized_occupation(LEVEL, *metal_levels(band, 1200, 0.1))
    assert abs(n_band - n_diag) < 1e-3
    band_rows.append((band, n_band, n_diag))
deviations = [abs(row[2] - n_formula) for row in band_rows]
deviations.append(abs(n_wide - n_formula))
assert deviations[0] > deviations[1] > deviations[2]

# --- temperature: thermal integral against the leading expansion term ---
rho_slope = (2 * HALF_WIDTH * LEVEL / np.pi
             / (LEVEL ** 2 + HALF_WIDTH ** 2) ** 2)
thermal_rows = []
for temperature, tolerance in ((300.0, 0.02), (900.0, 0.10)):
    kt = const.k * temperature / const.e
    change = quad(lambda x: (rho(x) - rho(-x)) * expit(-x / kt), 0, 40 * kt,
                  epsabs=1e-12, limit=200)[0]
    leading = np.pi ** 2 / 6 * kt ** 2 * rho_slope
    # tolerance: the next term is of relative order (kT / level distance)^2
    assert abs(change / leading - 1) < tolerance
    thermal_rows.append((temperature, kt, change, leading))

# --- image shift: work done against the image force, and the closed form ---
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
image_work = quad(lambda z: coulomb / (2 * z) ** 2, IMAGE_DISTANCE, np.inf)[0]
image_shift = coulomb / (4 * IMAGE_DISTANCE)
assert abs(image_work - image_shift) < 1e-6
far_level = WORK_FUNCTION - IONIZATION
near_level = far_level + image_shift

# --- repulsion in mean field, if the given level is the bare one ---
n_bare = brentq(lambda n: n - occupation(LEVEL + REPULSION * n), 0, 1)
iterated = 0.5
for _ in range(200):
    raised = LEVEL + REPULSION * iterated
    iterated = 0.5 * (iterated + quad(rho, -np.inf, 0, args=(raised,))[0])
assert abs(iterated - n_bare) < 1e-6


# --- correlation: all-electron diagonalization of small clusters ---
def spin_sector(level, energies, couplings, electrons):
    orbital = np.concatenate(([level], energies))
    states = list(combinations(range(len(orbital)), electrons))
    index = {state: i for i, state in enumerate(states)}
    h = lil_matrix((len(states), len(states)))
    on_atom = np.array([1.0 if 0 in state else 0.0 for state in states])
    for state, i in index.items():
        h[i, i] = sum(orbital[k] for k in state)
        if 0 not in state:
            for place, k in enumerate(state):
                moved = (0,) + state[:place] + state[place + 1:]
                j = index[moved]
                h[i, j] = h[j, i] = (-1) ** place * couplings[k - 1]
    return h.tocsr(), on_atom


def cluster_ground(level, repulsion, bath, n_up, n_down):
    h_up, atom_up = spin_sector(level, *bath, n_up)
    h_down, atom_down = spin_sector(level, *bath, n_down)
    h = (kron(h_up, identity(len(atom_down)))
         + kron(identity(len(atom_up)), h_down)
         + repulsion * kron(diags(atom_up), diags(atom_down))).tocsr()
    start = np.random.default_rng(1).normal(size=h.shape[0])
    energy, vector = eigsh(h, k=1, which="SA", v0=start)
    weight = vector[:, 0] ** 2
    return energy[0], float(weight @ np.kron(atom_up, np.ones(len(atom_down))))


bare_level = LEVEL - REPULSION * n_formula
cluster_rows = []
for count in (6, 8):
    bath = metal_levels(BAND, count, 0.5)
    half = count // 2
    free = cluster_ground(bare_level, 0.0, bath, half, half)[1]
    assert abs(free - diagonalized_occupation(bare_level, *bath)) < 1e-7
    energy, n_full = cluster_ground(bare_level, REPULSION, bath, half, half)
    if count == 6:   # the chosen electron number is the one favoured at E_F = 0
        for up in (half - 1, half, half + 1):
            for down in (half - 1, half, half + 1):
                other = cluster_ground(bare_level, REPULSION, bath, up, down)[0]
                assert other > energy - 1e-8
    n_mean = brentq(lambda n: n - diagonalized_occupation(
        bare_level + REPULSION * n, *bath), 0, 1)
    cluster_rows.append((count, n_mean, n_full, n_full - n_mean))
assert max(abs(row[3]) for row in cluster_rows) < 0.05
assert abs(cluster_rows[0][3] - cluster_rows[1][3]) < 0.02

# --- results ---
print(f"level above Fermi energy: {LEVEL:.2f} eV")
print(f"half-width at half-maximum: {HALF_WIDTH:.2f} eV")
print(f"ratio level/half-width: {LEVEL / HALF_WIDTH:.2f}")
print(f"arctan of ratio: {np.arctan(LEVEL / HALF_WIDTH):.4f} rad")
print(f"occupation per spin, formula: {n_formula:.4f}")
print(f"occupation per spin, quadrature: {n_quad:.4f}")
print(f"area of Lorentzian: {area:.6f}")
print(f"electrons in both spins: {2 * n_formula:.4f}")
print(f"model charge of adsorbate: {1 - 2 * n_formula:+.4f} e")
print(f"high-level estimate g/(pi e_a): {HALF_WIDTH / np.pi / LEVEL:.4f}")
print(f"occupation if 0.5 eV were the full width: "
      f"{occupation(LEVEL, HALF_WIDTH / 2):.4f}")
print(f"density of states at Fermi energy: {rho(0.0):.4f} per eV per spin")
print(f"slope dn/de_a by differences: {slope:.4f} per eV")
print("Diagonalization, 1200 metal levels, D = 500 eV:")
for position, n_diag, n_law in scan:
    print(f"  level {position:+.1f} eV: diagonalized {n_diag:.4f}, "
          f"formula {n_law:.4f}")
print("Finite flat band, level 1 eV:")
for band, n_band, n_diag in band_rows:
    print(f"  D = {band:.0f} eV: quadrature {n_band:.4f}, "
          f"diagonalized {n_diag:.4f}, change {n_band - n_formula:+.4f}")
print("Temperature:")
for temperature, kt, change, leading in thermal_rows:
    print(f"  {temperature:.0f} K: kT {kt:.4f} eV, change {change:+.5f}, "
          f"leading term {leading:+.5f}")
print("Level position, rough Cs on Nb inputs:")
print(f"  work function {WORK_FUNCTION:.1f} eV, ionization {IONIZATION:.1f} eV")
print(f"  level far from surface: {far_level:.1f} eV above Fermi energy")
print(f"  image shift at {IMAGE_DISTANCE:.1f} nm: {image_shift:.1f} eV")
print(f"  level with image shift: {near_level:.1f} eV")
print(f"  occupation at that level: {occupation(near_level):.3f}")
print(f"Repulsion U: {REPULSION:.1f} eV")
print(f"  if 1 eV is the bare level: n = {n_bare:.4f}, "
      f"raised level {LEVEL + REPULSION * n_bare:.3f} eV")
print(f"  bare level if 1 eV is the effective one: {bare_level:.3f} eV")
print("Clusters with U, D = 5 eV, that bare level:")
for count, n_mean, n_full, difference in cluster_rows:
    print(f"  {count} metal levels: mean field {n_mean:.4f}, "
          f"all-electron {n_full:.4f}, difference {difference:+.4f}")
print(f"  shift of difference from 6 to 8 levels: "
      f"{cluster_rows[1][3] - cluster_rows[0][3]:+.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
level above Fermi energy: 1.00 eV
half-width at half-maximum: 0.50 eV
ratio level/half-width: 2.00
arctan of ratio: 1.1071 rad
occupation per spin, formula: 0.1476
occupation per spin, quadrature: 0.1476
area of Lorentzian: 1.000000
electrons in both spins: 0.2952
model charge of adsorbate: +0.7048 e
high-level estimate g/(pi e_a): 0.1592
occupation if 0.5 eV were the full width: 0.0780
density of states at Fermi energy: 0.1273 per eV per spin
slope dn/de_a by differences: -0.1273 per eV
Diagonalization, 1200 metal levels, D = 500 eV:
  level -1.0 eV: diagonalized 0.8527, formula 0.8524
  level +0.3 eV: diagonalized 0.3276, formula 0.3280
  level +1.0 eV: diagonalized 0.1473, formula 0.1476
  level +2.0 eV: diagonalized 0.0777, formula 0.0780
Finite flat band, level 1 eV:
  D = 5 eV: quadrature 0.1287, diagonalized 0.1287, change -0.0189
  D = 20 eV: quadrature 0.1422, diagonalized 0.1422, change -0.0053
Temperature:
  300 K: kT 0.0259 eV, change +0.00022, leading term +0.00022
  900 K: kT 0.0776 eV, change +0.00210, leading term +0.00202
Level position, rough Cs on Nb inputs:
  work function 4.3 eV, ionization 3.9 eV
  level far from surface: 0.4 eV above Fermi energy
  image shift at 0.3 nm: 1.2 eV
  level with image shift: 1.6 eV
  occupation at that level: 0.096
Repulsion U: 2.0 eV
  if 1 eV is the bare level: n = 0.1217, raised level 1.243 eV
  bare level if 1 eV is the effective one: 0.705 eV
Clusters with U, D = 5 eV, that bare level:
  6 metal levels: mean field 0.1284, all-electron 0.1365, difference +0.0081
  8 metal levels: mean field 0.1288, all-electron 0.1373, difference +0.0086
  shift of difference from 6 to 8 levels: +0.0004
ALL CHECKS PASSED
```
